# Detailed balance of multiphonon line shapes from time correlation functions

A defect in the oxide of a transistor has two electronic states: state 1, trap empty, and state 2, trap filled. The atoms vibrate with Hamiltonian $H_1$ in the first and $H_2$ in the second. Both are harmonic with stable modes, but equilibrium positions, frequencies and normal directions may differ. $H_2$ includes the electronic energy offset. An operator $W$, a constant or a polynomial in the atomic coordinates, takes vibrational states of 1 into those of 2.

The algebra uses atomic units, so $\hbar=1$, and $\beta=1/kT$. Before each transition the vibrations are in equilibrium at temperature $T$, with

$$\rho_i=\frac{e^{-\beta H_i}}{Z_i},\qquad Z_i=\mathrm{Tr}\,e^{-\beta H_i}.$$

Let $H_1|m\rangle=\epsilon_m|m\rangle$, $H_2|n\rangle=\eta_n|n\rangle$ and $W_{nm}=\langle n|W|m\rangle$. The absorption line shape, for a transition $1\to2$ that takes up electronic energy $E$, and the emission line shape, for $2\to1$ giving out $E$, are

$$F_{12}(E)=\sum_{mn}\frac{e^{-\beta\epsilon_m}}{Z_1}|W_{nm}|^2\,\delta(E+\epsilon_m-\eta_n),$$

$$F_{21}(E)=\sum_{mn}\frac{e^{-\beta\eta_n}}{Z_2}|W_{nm}|^2\,\delta(\eta_n-\epsilon_m-E).$$

The energy may come from a carrier or a photon. Factors such as the photon density of states are not part of $F$.

## (a) Write both line shapes as Fourier integrals of correlation functions.

**Solution.** Use $\delta(x)=\frac1{2\pi}\int e^{ixt}dt$. In absorption the phase is $e^{iEt}e^{i\epsilon_mt}e^{-i\eta_nt}$. The last two factors are $H_1$ and $H_2$ acting on their eigenstates, so

$$F_{12}(E)=\frac1{2\pi}\int_{-\infty}^{\infty}e^{iEt}C_{12}(t)\,dt,\qquad C_{12}(t)=\mathrm{Tr}\left[\rho_1e^{iH_1t}W^\dagger e^{-iH_2t}W\right].$$

In emission the phase is $e^{-iEt}e^{i\eta_nt}e^{-i\epsilon_mt}$, which gives

$$F_{21}(E)=\frac1{2\pi}\int_{-\infty}^{\infty}e^{-iEt}C_{21}(t)\,dt,\qquad C_{21}(t)=\mathrm{Tr}\left[\rho_2e^{iH_2t}We^{-iH_1t}W^\dagger\right].$$

The opposite signs of $E$ record that one process takes energy in and the other gives it out.

## (b) Express $C_{21}(t)$ through $C_{12}$ at a complex time.

**Solution.** Since $\rho_1$ is an exponential of $H_1$,

$$Z_1C_{12}(z)=\mathrm{Tr}\left[e^{(-\beta+iz)H_1}W^\dagger e^{-izH_2}W\right].$$

In $Z_2C_{21}(t)$ the factor with $H_2$ is $e^{(-\beta+it)H_2}$. We therefore need $-iz=-\beta+it$, or $z=-t-i\beta$. The $H_1$ exponent is then $-\beta+i(-t-i\beta)=-it$, which is also the one required. Moving factors cyclically under the trace gives

$$C_{21}(t)=\frac{Z_1}{Z_2}\,C_{12}(-t-i\beta).$$

The Boltzmann factor has become a displacement in imaginary time.

## (c) Deduce the relation between the line shapes, and justify the change of contour.

**Solution.** For $z=s-iy$ with $0\le y\le\beta$, each term of $C_{12}(z)$ has magnitude $p_m|W_{nm}|^2e^{-yx}$, where $p_m=e^{-\beta\epsilon_m}/Z_1$ and $x=\eta_n-\epsilon_m$. If $x\ge0$ the exponential is at most 1; if $x<0$ it is at most $e^{-\beta x}$. Hence $e^{-yx}\le1+e^{-\beta x}$, and

$$|C_{12}(s-iy)|\le C_{12}(0)+C_{12}(-i\beta)=C_{12}(0)+\frac{Z_2}{Z_1}C_{21}(0).$$

The right side is finite for polynomial $W$, because thermal averages of polynomials are finite. The series thus converges uniformly, and $C_{12}$ is bounded and continuous in the closed strip and analytic inside it.

A finite set of modes gives delta lines, so we compare integrals over a Gaussian window $g(E)$ of any centre and width. With $\hat g(t)=\int g(E)e^{-iEt}dE$,

$$\int gF_{21}\,dE=\frac1{2\pi}\int\hat g(t)C_{21}(t)\,dt=\frac{Z_1}{Z_2}\frac1{2\pi}\int\hat g(-u)\,C_{12}(u-i\beta)\,du,$$

where $u=-t$. Put $z=u-i\beta$. Then

$$\hat g(-u)=\int g(E)e^{iE(z+i\beta)}dE=\int g(E)e^{-\beta E}e^{iEz}dE.$$

This decays as a Gaussian at both ends of the strip while $C_{12}$ stays bounded. The line $\mathrm{Im}\,z=-\beta$ can therefore be moved to the real axis, with the result

$$\int gF_{21}\,dE=\frac{Z_1}{Z_2}\int g(E)e^{-\beta E}F_{12}(E)\,dE.$$

Gaussian windows of arbitrary centre and shrinking width determine the distributions, so

$$F_{21}(E)=\frac{Z_1}{Z_2}e^{-\beta E}F_{12}(E).$$

With $\Delta F=-kT\ln(Z_2/Z_1)$, wherever the line shapes are non-zero functions,

$$\frac{F_{12}(E)}{F_{21}(E)}=e^{\beta(E-\Delta F)}.$$

The two processes balance at the vibrational free-energy difference. For frequencies $\omega_k$ in state 1 and $\omega'_k$ in state 2, summing $e^{-\beta\omega(j+1/2)}$ over $j$ gives $1/[2\sinh(\beta\omega/2)]$ per mode. If $v$ is the difference of the potential minima,

$$\Delta F=v+kT\sum_k\ln\frac{\sinh(\beta\omega'_k/2)}{\sinh(\beta\omega_k/2)}.$$

The zero-phonon energy, between the two lowest levels, is $\Delta=v+\frac12\sum_k(\omega'_k-\omega_k)$. It equals $\Delta F$ when the frequencies are unchanged, but in general it does not. The proof needed finite traces and Hermitian Hamiltonians; harmonicity entered through the convergence and through this formula for $\Delta F$.

## (d) Let the modes be displaced without changing frequency, and set $W=1$. Find $C_{12}$ for an arbitrary spectrum.

**Solution.** Drop the common zero-point energy. One mode contributes $\omega a^\dagger a$ to $H_1$ and $\omega(a^\dagger-\alpha)(a-\alpha)$ to $H_2$, with $\alpha$ real; the constant $\Delta$ is added to $H_2$ once. The operator $D=e^{\alpha(a^\dagger-a)}$ satisfies $DaD^\dagger=a-\alpha$, so the evolution in state 2 is $De^{-i\omega a^\dagger at}D^\dagger$. Since $e^{i\omega a^\dagger at}\,a\,e^{-i\omega a^\dagger at}=ae^{-i\omega t}$, the mode's factor in $C_{12}$ is the thermal average of $e^Ae^B$, where, with $\theta=\omega t$,

$$A=\alpha(a^\dagger e^{i\theta}-ae^{-i\theta}),\qquad B=-\alpha(a^\dagger-a).$$

Their commutator is the number $[A,B]=-\alpha^2(e^{i\theta}-e^{-i\theta})=-2i\alpha^2\sin\theta$. Therefore $e^Ae^B=e^{A+B}e^{-i\alpha^2\sin\theta}$, with $A+B=\zeta a^\dagger-\zeta^*a$ and $\zeta=\alpha(e^{i\theta}-1)$.

To average, write $e^{\zeta a^\dagger-\zeta^*a}=e^{-|\zeta|^2/2}e^{\zeta a^\dagger}e^{-\zeta^*a}$ and define $h(\zeta,w)=\mathrm{Tr}[\rho e^{\zeta a^\dagger}e^{-wa}]$, with $\rho$ the thermal state of the mode. Then $\partial_\zeta h=\mathrm{Tr}[\rho a^\dagger X]$, where $X=e^{\zeta a^\dagger}e^{-wa}$. Use $\rho a^\dagger=e^{-\beta\omega}a^\dagger\rho$, the cyclic trace and $[X,a^\dagger]=-wX$:

$$\partial_\zeta h=e^{-\beta\omega}(\partial_\zeta h-wh)\quad\Rightarrow\quad\partial_\zeta h=-nwh,\qquad n=\frac1{e^{\beta\omega}-1}.$$

As $h(0,w)=1$, $h=e^{-n\zeta w}$. Setting $w=\zeta^*$ gives the average $e^{-|\zeta|^2(n+1/2)}$, with $|\zeta|^2=2\alpha^2(1-\cos\theta)$. The mode's exponent is thus

$$-\alpha^2\left[(2n+1)(1-\cos\theta)+i\sin\theta\right].$$

Modes are independent, so exponents add. Let $S(\omega)d\omega$ be the sum of $\alpha^2$ over modes in $d\omega$, the Huang–Rhys density. Then $C_{12}(t)=e^{-i\Delta t+\Phi(t)}$, with

$$\Phi(t)=\int_0^\infty S(\omega)\left[(n+1)(e^{-i\omega t}-1)+n(e^{i\omega t}-1)\right]d\omega.$$

The first term creates vibrational quanta and the second removes them. The integral exists if the reorganization energy $\lambda=\int\omega S\,d\omega$ is finite. At low frequency $n\approx kT/\omega$ and the bracket is of order $\omega$; at high frequency it is bounded, and $S$ is integrable there because $\omega S$ is.

## (e) What symmetry does $\Phi$ have, and what does it imply for the line shape?

**Solution.** Under $t\to-t-i\beta$, $e^{-i\omega t}$ becomes $e^{i\omega t}e^{-\beta\omega}$ and $e^{i\omega t}$ becomes $e^{-i\omega t}e^{\beta\omega}$. Because $(n+1)e^{-\beta\omega}=n$ and $ne^{\beta\omega}=n+1$, the two terms change places:

$$\Phi(-t-i\beta)=\Phi(t).$$

This holds at each frequency separately, hence for every $S(\omega)$ with finite $\lambda$. Define

$$G(x)=\frac1{2\pi}\int_{-\infty}^{\infty}e^{ixt+\Phi(t)}dt,$$

where $x$ is the energy given to the vibrations. Then $F_{12}(E)=G(E-\Delta)$. Emission has phase $e^{-i(E-\Delta)t}$ and the same $\Phi$, so $F_{21}(E)=G(\Delta-E)$: the two lines are mirror images about $\Delta$.

The contour argument of (c) applies directly, even for a continuum where $Z_1$ and $Z_2$ have no separate meaning. On the strip, $\mathrm{Re}\,\Phi(s-iy)\le\Phi(-iy)$. The latter is a convex function of $y$ that vanishes at $y=0$ and $y=\beta$, so it is not positive between them and $|e^\Phi|\le1$. The result is

$$G(-x)=e^{-\beta x}G(x).$$

Moving the contour only halfway, to $t=s-i\beta/2$, makes the balance visible. There $(n+1)e^{-\beta\omega/2}=ne^{\beta\omega/2}=1/[2\sinh(\beta\omega/2)]$ and $2n+1=\coth(\beta\omega/2)$, so

$$G(x)=\frac{e^{\beta x/2}}{2\pi}\int_{-\infty}^{\infty}e^{ixs}\exp\left\{\int_0^\infty S\left[\frac{\cos\omega s}{\sinh(\beta\omega/2)}-\coth\frac{\beta\omega}2\right]d\omega\right\}ds.$$

The inner exponential is real and even in $s$. Its transform is even in $x$, and the prefactor carries the whole asymmetry.

If $\int S(2n+1)d\omega$ is finite, a continuum leaves a zero-phonon line $e^{-\int S(2n+1)d\omega}\delta(x)$. It lies at $x=0$, where the balance factor is 1. If the integral diverges this line vanishes, but the relation remains.

## (f) Take the classical limit. Does a Gaussian spread of trap levels preserve the balance?

**Solution.** For $\beta\omega\ll1$ over the whole spectrum, with $\omega t$ small during the decay of $e^\Phi$, we have $2n+1\approx2kT/\omega$, $1-\cos\omega t\approx\omega^2t^2/2$ and $\sin\omega t\approx\omega t$. Then $\Phi\approx-i\lambda t-\lambda kTt^2$ and

$$G_{\rm cl}(x)=\frac{1}{\sqrt{4\pi\lambda kT}}\exp\left[-\frac{(x-\lambda)^2}{4\lambda kT}\right].$$

As $(x+\lambda)^2-(x-\lambda)^2=4\lambda x$, this also obeys $G_{\rm cl}(-x)=e^{-\beta x}G_{\rm cl}(x)$. At the opposite limit, $T\to0$, $n$ vanishes and $G(x)=0$ for $x<0$: no vibrational energy is available.

A spread of levels with standard deviation $\sigma$, viewed from the mean level, adds $-\sigma^2t^2/2$ to $\Phi$. This term lacks the symmetry found in (e), so the averaged line violates the balance about the mean level, although each defect obeys it about its own. By contrast, $-\sigma^2t(t+i\beta)/2$ is unchanged by $t\to-t-i\beta$. It is a classical mode: comparison with $-i\lambda t-\lambda kTt^2$ gives it a reorganization energy $\beta\sigma^2/2$. Thermal broadening therefore brings a shift, which static disorder lacks.

The violation can be estimated near $x=0$ by writing $\ln G\approx c+\beta x/2-x^2/(2v)$, where $v$ now denotes a variance, not the energy offset of (c). This is a Gaussian of variance $v$ centred at $\beta v/2$. Smearing raises its variance to $v+\sigma^2$ without moving the centre, so the slope $\beta$ of $\ln[G(x)/G(-x)]$ becomes $\beta v/(v+\sigma^2)$.

## (g) Electrons come from a band with Fermi level $\mu$. Find the ratio of capture to emission.

**Solution.** Let $D(E)$ be the density of states and $M(E)$ the squared electronic coupling, including tunnelling. To lowest order in the coupling,

$$k_c=2\pi\int DMfF_{12}\,dE,\qquad k_e=2\pi\int DM(1-f)F_{21}\,dE.$$

Both contain the same $M$ because the coupling is Hermitian. The Fermi function obeys $f=(1-f)e^{-\beta(E-\mu)}$, and (c) gives $F_{12}=F_{21}e^{\beta(E-\Delta F)}$. Their product removes $E$ from the exponent:

$$fF_{12}=(1-f)F_{21}\,e^{\beta(\mu-\Delta F)}\quad\Rightarrow\quad\frac{k_c}{k_e}=e^{\beta(\mu-\Delta F)}.$$

At given $\mu$, neither $D$ nor $M$ affects the ratio. If the empty and filled states have electronic degeneracies $g_1$ and $g_2$, the rates sum over final states and average over initial ones, which multiplies the ratio by $g_2/g_1$.

Extended multiphonon models add metastable atomic arrangements. If every step, including thermal rearrangement, has a forward-to-backward ratio set by free energies and one common $\mu$, the product of these ratios around a closed cycle is 1, because the free energies cancel. Two contacts with different Fermi levels remove this guarantee.

## (h) Evaluate the result for an electron trap in SiO$_2$ near an n-channel silicon interface.

**Solution.** Take $T=300$ K, so $kT=0.02585$ eV, and $\lambda=1.5$ eV. The spectrum is

$$\omega S(\omega)\propto\omega^2\sum_j\frac{e^{-(\omega-c_j)^2/2b^2}}{c_j^2},$$

with $c_j=0.055$, $0.100$, $0.135$ eV and $b=0.010$ eV, roughly the rocking, bending and stretching ranges of silica. Frequencies do not change. The total Huang–Rhys factor is 17.5 and the zero-phonon weight is $1.6\times10^{-9}$. Numerical quadrature of $\Phi$, then of $G$ along real time, gives

$$G(0.10)=1.508\times10^{-4}\ \mathrm{eV^{-1}},\qquad G(-0.10)=3.150\times10^{-6}\ \mathrm{eV^{-1}}.$$

Their ratio, 0.0209, equals $e^{-0.10/0.02585}$.

The trap is 1 nm deep, the oxide field is 5 MV/cm, and the trap level is $\Delta=0.10$ eV above the lowest silicon subband edge, which is the zero of energy. With relative permittivity 3.9, and with depletion charge neglected, the field induces $N=1.08\times10^{13}$ cm$^{-2}$ electrons. For one subband with two valleys and in-plane mass $m_t=0.19$, as on a (100) surface, the density of states per area is $D_s=2m_t/\pi$ in atomic units. Integrating the Fermi function gives $N=D_skT\ln(1+e^{\mu/kT})$, hence $\mu=0.066$ eV. Then

$$\frac{k_c}{k_e}=\exp\left(\frac{0.0659-0.1000}{0.02585}\right)\approx0.27,$$

and the filled fraction is $0.268/1.268=0.21$. A spin-doublet filled state and a singlet empty state double the ratio, making the fraction $0.536/1.536=0.35$.

The rates can also be integrated numerically, up to 1 eV above the subband edge. Semiclassical tunnelling is included with a 3 eV barrier, lowered linearly by the field, and an oxide mass of 0.5 electron masses; its factor at the subband edge is $6.1\times10^{-6}$. Without the constant electronic prefactor, capture gives $6.05\times10^{-12}$ and emission $2.26\times10^{-11}$, again a ratio of 0.27.

A correct ratio does not guarantee correct rates. The classical line has $G_{\rm cl}(0)=7.2\times10^{-7}$ eV$^{-1}$, against $2.5\times10^{-5}$ eV$^{-1}$ for the quantum line, about 35 times smaller, yet both obey detailed balance. On the half-shifted contour the exponent at $s=0$, $x=0$ is $-\int S\tanh(\beta\omega/4)d\omega$. Since $\tanh y<y$, its magnitude is below the classical $\lambda/4kT$, which favours the quantum line. Likewise, replacing $f$ by $e^{-\beta(E-\mu)}$ and $1-f$ by 1 preserves the ratio but overestimates capture by a factor 2.5.

For a level spread $\sigma=0.10$ eV, the numerical $kT\ln[G(x)/G(-x)]/x$ at $x=0.10$ eV falls from 1 to 0.81. The estimate in (f) comes close, slightly overstating the fall. From $G(0.10)G(-0.10)/G(0)^2=0.77=e^{-x^2/v}$ we get $v=0.038$ eV$^2$, and $v/(v+\sigma^2)=0.79$.

These parameters are illustrative: $\lambda$ is chosen to represent a strongly relaxing defect, and 5 MV/cm is a high field, about half a rough breakdown strength of 10 MV/cm. Real inversion layers have several subbands. Adding the second subband of the lower ladder and the first of the higher one, in a triangular well with half the surface field, lowers $\mu$ to 0.050 eV and the ratio to 0.15. This is a rough estimate, because the subband spacings, and with them $\mu$, depend on the shape of the well. A self-consistent (Hartree) well at the same field and light doping is wider away from the interface; its spacings are near 0.085 eV instead of 0.11 eV, which gives $\mu\approx0.036$ eV and a ratio near 0.09. Depletion charge, neglected here, takes up part of the field: at $10^{18}$ acceptors per cm$^3$ it is about $3.5\times10^{12}$ cm$^{-2}$, which alone would lower the one-subband ratio from 0.27 to about 0.10. The level position matters more. At 1 nm depth, an extra 1 MV/cm lowers it by 0.10 eV relative to the silicon band edge at the interface, which by itself raises the ratio by a factor 48. The full change is larger, because a stronger field also raises the subband edge and, through $N$, the Fermi level. If three modes at 0.055 eV soften by 10% on capture, with $\Delta$ held fixed, $\Delta F-\Delta=3kT\ln[(1-e^{-0.9\beta\omega})/(1-e^{-\beta\omega})]=-0.0025$ eV, which raises the ratio by about 10%.

Carriers at 350 K above a 300 K lattice, with $\mu$ fixed, give a ratio of 0.33 instead of 0.27: the two exponentials in (g) no longer cancel. This is a failure of the common-temperature assumption. If carriers and lattice are both at 398 K (125 °C), with sheet density and trap level held fixed, detailed balance holds again with a ratio of 0.34, while the capture integral is 7.8 times its value at 300 K.
